# Short-circuit depolarization field of a ferroelectric film with a dead layer

## Problem

A ferroelectric film of thickness $d_f = 10$ nm and relative permittivity $\varepsilon_f = 30$ lies between two metal electrodes. Between the film and one electrode there is a dead layer, a dielectric without spontaneous polarization, of thickness $d_d = 0.5$ nm and relative permittivity $\varepsilon_d = 10$. The film has a polarization $P = 0.2$ C/m² normal to the plates. The electrodes are connected by a wire. What is the electric field in the film?

The data need a precise reading:

- $P$ is the spontaneous polarization, uniform and held fixed. The additional polarization that a field induces in the film is described by $\varepsilon_f$.
- The 10 nm is the thickness of the ferroelectric alone; the dead layer is extra.
- The electrodes are ideal metals with equal work functions, so the wire makes the potential difference across the stack zero.
- There is no free charge inside the stack.

The $x$ axis points along $P$, from the film towards the dead layer. A positive field is parallel to $P$. The plates are wide compared with the thicknesses, so all fields are along $x$ and depend on $x$ alone. SI units are used, as is natural for a capacitor.

## First estimate by scaling

The polarization ends at the two faces of the film and leaves bound charge there, $+P$ per area at the face next to the dead layer and $-P$ at the other. Without a dead layer, the electrodes would supply opposite charge directly at these faces, and the film would be free of field. A thin dead layer holds one of the screening charges at a distance $d_d$ from the bound charge it should cancel.

Suppose that the electrode charge per area still has nearly the full magnitude $P$. The dead layer is then a capacitor carrying this charge, with a potential difference of magnitude

$$
V_{\rm est} = \frac{P\,d_d}{\varepsilon_0\varepsilon_d}.
$$

Since the total potential difference is zero, the film must carry an equal and opposite one, spread over $d_f$:

$$
E_{\rm est} = -\frac{V_{\rm est}}{d_f} = -\frac{P}{\varepsilon_0\varepsilon_d}\,\frac{d_d}{d_f}.
$$

With the given data,

$$
E_{\rm est} = -\frac{0.2}{8.854\times10^{-12}\times 10}\times\frac{0.5}{10}\ \text{V/m}
\approx -1.13\times10^{8}\ \text{V/m}.
$$

The film permittivity does not appear here. It must enter through the one quantity that was guessed, the electrode charge.

## Exact solution within the model

**Two conditions.** Each layer is uniform and free of charge in its interior, so the fields $E_f$ in the film and $E_d$ in the dead layer are constants. Zero potential difference between the electrodes means

$$
E_f d_f + E_d d_d = 0. \tag{1}
$$

This fixes the sum of the two terms, not each field separately: a short circuit does not remove the field from the film.

The second condition is Gauss's law. The displacement is $\varepsilon_0\varepsilon_f E_f + P$ in the film and $\varepsilon_0\varepsilon_d E_d$ in the dead layer. With no free charge at the interface, the two are equal:

$$
\varepsilon_0\varepsilon_f E_f + P = \varepsilon_0\varepsilon_d E_d \equiv D. \tag{2}
$$

**Elimination.** Equation (1) gives $E_d = -E_f d_f/d_d$. Inserted in (2), this yields

$$
\varepsilon_0\varepsilon_f E_f + P = -\varepsilon_0\varepsilon_d E_f\,\frac{d_f}{d_d}.
$$

Multiplying by $d_d$ and collecting the terms with $E_f$ on the left gives

$$
\varepsilon_0\left(\varepsilon_f d_d + \varepsilon_d d_f\right)E_f = -P\,d_d,
$$

and therefore

$$
\boxed{E_f = -\frac{P\,d_d}{\varepsilon_0\left(\varepsilon_f d_d + \varepsilon_d d_f\right)}} \tag{3}
$$

The minus sign says that the field opposes the polarization, which is why it is called a depolarization field. By (1), the field in the dead layer has the opposite sign and is parallel to $P$.

**Numbers.** The bracket is $30\times0.5 + 10\times10 = 15 + 100 = 115$ nm, so

$$
E_f = -\frac{0.2\times 0.5\times10^{-9}}{8.854\times10^{-12}\times115\times10^{-9}}\ \text{V/m}
= -9.82\times10^{7}\ \text{V/m} = -0.982\ \text{MV/cm}.
$$

The potential difference across the film has magnitude $9.82\times10^{7}\times10^{-8} = 0.982$ V. The dead layer carries the same magnitude over a thickness 20 times smaller, so its field is $E_d = 1.96\times10^{9}$ V/m.

As a test, Poisson's equation was solved on a grid with both electrodes grounded, without using (3). The resulting film field agrees with (3), as the numerical output shows.

**Electrode charge.** From (2) and (1), with (3) inserted,

$$
D = -\varepsilon_0\varepsilon_d E_f\frac{d_f}{d_d}
= P\,\frac{\varepsilon_d d_f}{\varepsilon_f d_d + \varepsilon_d d_f}
= 0.2\times\frac{100}{115}\ \text{C/m}^2 = 0.174\ \text{C/m}^2. \tag{4}
$$

The electrode touching the film carries $+D$ per area and the one touching the dead layer carries $-D$. The electrodes thus supply 87% of $P$.

**An energy argument for the same result.** At fixed $P$, the energy per area stored in the fields and in the linear response of the two layers is

$$
W(D) = \frac{D^2 d_d}{2\varepsilon_0\varepsilon_d} + \frac{(D-P)^2 d_f}{2\varepsilon_0\varepsilon_f},
$$

because $E_d = D/(\varepsilon_0\varepsilon_d)$ and $E_f = (D-P)/(\varepsilon_0\varepsilon_f)$. The wire lets charge pass between the electrodes, and no source does work. The charge therefore settles where $W$ is smallest:

$$
\frac{dW}{dD} = \frac{D\,d_d}{\varepsilon_0\varepsilon_d} + \frac{(D-P)\,d_f}{\varepsilon_0\varepsilon_f}
= E_d d_d + E_f d_f = 0.
$$

This is condition (1). The second derivative, $d_d/(\varepsilon_0\varepsilon_d) + d_f/(\varepsilon_0\varepsilon_f)$, is positive, so the point is a minimum. There both layers have a potential difference of magnitude $V = |E_f|d_f$, and the two terms of $W$ are $DV/2$ and $(P-D)V/2$. Their sum is

$$
W_{\min} = \tfrac12 P V = \tfrac12\times0.2\times0.982\ \text{J/m}^2 = 0.098\ \text{J/m}^2.
$$

A numerical minimization of $W(D)$ reproduces both this energy and the charge in (4).

## Comparison of the two

Define the ratio

$$
r = \frac{\varepsilon_f d_d}{\varepsilon_d d_f} = \frac{15}{100} = 0.15 .
$$

Dividing numerator and denominator of (3) by $\varepsilon_d d_f$ gives

$$
E_f = \frac{E_{\rm est}}{1+r}.
$$

The estimate is therefore too large in magnitude by 15% of the exact value. The cause can be read from (4), which is $D = P/(1+r)$: the estimate put the full $P$ on the electrodes, whereas the field in the film reduces the displacement below $P$. The first correction, $E_{\rm est}(1-r)$, differs from the exact field by the factor $(1-r)(1+r) = 1-r^2$, and so is too small in magnitude by about 2%.

**Thin dead layer.** For $r\ll1$ the estimate becomes accurate, and the field vanishes in proportion to $d_d$. At fixed dead-layer thickness it falls as $1/d_f$ when the film is made thicker. This is why the dead layer matters most in thin films.

**Thick dead layer.** For $r\gg1$ the estimate grows without limit, but (3) tends to

$$
E_{\rm iso} = -\frac{P}{\varepsilon_0\varepsilon_f} = -7.53\times10^{8}\ \text{V/m},
$$

the field of a film without any electrode charge, as (2) with $D=0$ confirms. The estimate is already wrong by a factor of two at $r=1$, which for these materials and this film means $d_d = 10\times10/30 \approx 3.3$ nm. In the present stack the field is the fraction $r/(1+r) = 15/115 = 0.13$ of $E_{\rm iso}$. The short circuit thus removes 87% of the isolated-film field.

## Variations of the problem

**Dead layers at both electrodes.** Let the same total thickness $d_d$ be divided between the two sides. The displacement $D$ is the same in both parts, so both have the field $D/(\varepsilon_0\varepsilon_d)$, and their potential differences add up to $Dd_d/(\varepsilon_0\varepsilon_d)$ as before. Equations (1) and (2) are unchanged, and so is $E_f$.

**Total polarization given instead.** Suppose that 0.2 C/m² is the total polarization $P_{\rm tot}$ present in the short-circuited film, including the response to the field. The displacement in the film is then $\varepsilon_0E_f + P_{\rm tot}$, and $\varepsilon_f$ must be replaced by 1 in (3); otherwise the linear response would be counted twice. The field becomes $-1.12\times10^{8}$ V/m. In this reading the given permittivity 30 would play no part, which is the reason for taking $P$ as the spontaneous part. In the main solution the total polarization is

$$
P_{\rm tot} = P + \varepsilon_0(\varepsilon_f-1)E_f = 0.175\ \text{C/m}^2,
$$

smaller than $P$ because the field opposes it.

**Dead layer included in the 10 nm.** Then $d_f = 9.5$ nm, the bracket in (3) is $15+95 = 110$ nm, and the field is $-1.03\times10^{8}$ V/m. The three readings lie within about 15% of one another, so a statement finer than "about 1 MV/cm" requires the definitions to be given.

## When the result fails

The field found here is comparable with the coercive fields of ferroelectric hafnia films, which are roughly 1 MV/cm. A fixed, uniform $P$ is then an assumption that needs checking: the film may lower its energy by reducing $P$ or by splitting into domains of opposite polarization. With domains, the fields vary along the plane. Equation (3) then holds only well inside domains much wider than the film is thick, with the sign set by the local polarization.

The electrodes have also been taken as ideal. In a real metal the screening charge is spread over a depth $\lambda$, often about 0.05 nm. In the simplest (Thomas–Fermi) description, each electrode then takes up a potential difference of magnitude $D\lambda/\varepsilon_0$, so that $d_d/\varepsilon_d$ is replaced by $d_d/\varepsilon_d + 2\lambda$. Here $d_d/\varepsilon_d$ is itself only 0.05 nm. With $\lambda = 0.05$ nm on both sides it becomes 0.15 nm, and the film field rises to about $-2.3\times10^{8}$ V/m. For such a thin dead layer, the electrodes can therefore matter more than the layer itself.

The dead layer is under greater stress than the film. Its field of about 2 V/nm, or 20 MV/cm, lies above the typical breakdown field of bulk dielectrics with this permittivity, which is below 10 MV/cm. A constant $\varepsilon_d$ and a layer free of charge are then assumptions too. Across only 0.5 nm, such a field makes it plausible that electrons pass from the adjacent electrode to the interface and are trapped there. The direction is right for this, since $E_d$ points towards that electrode and drives electrons away from it. The model does not calculate how much charge is transferred, but it does give the effect of a known amount. With a free charge $\sigma_i$ per area at the interface, Gauss's law reads

$$
\varepsilon_0\varepsilon_d E_d - \left(\varepsilon_0\varepsilon_f E_f + P\right) = \sigma_i,
$$

or

$$
\varepsilon_0\varepsilon_f E_f + (P+\sigma_i) = \varepsilon_0\varepsilon_d E_d .
$$

This is (2) with $P$ replaced by $P+\sigma_i$, while (1) is unchanged. Hence

$$
E_f = -\frac{(P+\sigma_i)\,d_d}{\varepsilon_0(\varepsilon_f d_d+\varepsilon_d d_f)}.
$$

A trapped charge $\sigma_i = -0.1$ C/m², half of $P$ in magnitude, halves both fields: the film field becomes $-4.9\times10^{7}$ V/m and the dead-layer field $9.8\times10^{8}$ V/m. The grid solution with such a charged sheet gives the same values. The answer of 0.98 MV/cm is thus the field of the uncompensated stack with ideal electrodes; negative charge trapped at the interface, up to the magnitude of $P$, lowers it.

## Computed values

```
Film thickness: 10.0 nm
Film relative permittivity: 30
Dead-layer thickness: 0.5 nm
Dead-layer relative permittivity: 10
Spontaneous polarization: 0.2 C/m^2
Vacuum permittivity: 8.8542e-12 F/m
eps_f d_d: 15.0 nm
eps_d d_f: 100.0 nm
Sum of these two: 115.0 nm
Film field, formula: -9.8209e+07 V/m
Film field, Poisson grid: -9.8209e+07 V/m
Film field, converted: -0.982 MV/cm
Dead-layer field: 1.9642e+09 V/m
Ratio of field magnitudes, dead layer to film: 20.0
Potential difference across each layer, magnitude: 0.9821 V
Electrode charge density, magnitude: 0.1739 C/m^2
Electrode charge divided by P: 0.8696
Isolated-film field: -7.5294e+08 V/m
Short-circuit field / isolated field: 0.1304
Field energy per area: 0.0982 J/m^2
Electrode charge at energy minimum: 0.1739 C/m^2
Film field, divided dead layer: -9.8209e+07 V/m
Total film polarization in main reading: 0.1748 C/m^2
Film field if P is the total polarization: -1.1238e+08 V/m
Film field if 10 nm includes dead layer: -1.0267e+08 V/m
Trapped sheet in last example: -0.1 C/m^2
Film field with trapped sheet: -4.9105e+07 V/m
Dead-layer field with trapped sheet: 9.8209e+08 V/m
```
